# Self-consistent harmonic susceptibility of one quartic soft mode, benchmarked exactly

## Form of the answer

A soft mode with coordinate $x$ and mass $M$ obeys

$$H=\frac{p^2}{2M}+V(x)-fx,\qquad V=\frac a2x^2+\frac b4x^4,\qquad b>0,$$

where $a$ may have either sign and $f$ is the force exerted by a field. The algebra uses $\hbar=1$ and writes temperature $T$ as an energy, with $\beta=1/T$. The wanted quantity is the isothermal static susceptibility $\chi=d\langle x\rangle/df$, an inverse stiffness.

From $M$ and $b$ one can build one stiffness, $\kappa=(b^2/M)^{1/3}$, one energy, $\epsilon=\sqrt{\kappa/M}$, and one length, $\ell=\sqrt{\epsilon/\kappa}$. Therefore

$$\chi=\kappa^{-1}\,\Phi\!\left(\frac a\kappa,\frac T\epsilon,\frac f{\kappa\ell}\right).$$

The replacement $x\to-x$, $f\to-f$ leaves $H$ unchanged, so $\Phi$ is even in $f$. An approximation that respects this symmetry and stays on a state centred at zero can correct its zero-field stiffness only by even powers of the displacement; a solution confined to one well can instead vary linearly in $|f|$.

## The self-consistent equations

The self-consistent harmonic approximation (SCHA) uses the thermal state of $H_0=p^2/2M+K(x-X)^2/2$. Its frequency is $\Omega=\sqrt{K/M}$ and its position variance is

$$\sigma(K)=\frac{1}{2M\Omega}\coth\frac{\Omega}{2T}.$$

The Gibbs–Bogoliubov inequality states that the exact free energy is at most $F=F_0+\langle H-H_0\rangle_0$. The kinetic terms cancel in the difference. With $\langle x^2\rangle_0=X^2+\sigma$ and $\langle x^4\rangle_0=X^4+6X^2\sigma+3\sigma^2$,

$$F=T\ln\!\left(2\sinh\frac{\Omega}{2T}\right)+\frac a2(X^2+\sigma)+\frac b4(X^4+6X^2\sigma+3\sigma^2)-\frac{K\sigma}2-fX.$$

Since $\partial F_0/\partial K=\langle\partial H_0/\partial K\rangle_0=\sigma/2$, this term cancels the explicit $K$-derivative of $-K\sigma/2$. With $\sigma'=d\sigma/dK$ there remains

$$\frac{\partial F}{\partial K}=\sigma'\left[\frac a2+\frac{3b}2(X^2+\sigma)-\frac K2\right]=0.$$

As $\sigma'\neq0$, the two stationarity conditions are

$$K=a+3bX^2+3b\sigma(K),\qquad f=aX+bX^3+3bX\sigma(K).$$

## A solver that cannot overshoot

The expansion $\coth z=\sum_n z/(z^2+\pi^2n^2)$, over all integers $n$, with $z=\Omega/2T$ gives

$$\sigma=T\sum_n\frac1{M\omega_n^2+K},\qquad \omega_n=2\pi nT.$$

Every term is positive, decreasing and convex in $K$. At fixed $X$ set $k_0=a+3bX^2$ and $g(K)=K-k_0-3b\sigma(K)$. Then $g$ is increasing and concave, and runs from $-\infty$ at $K\to0$ to $+\infty$, so it has one root.

Keeping only $n=0$ replaces $\sigma$ by the smaller $T/K$. The resulting equation $K^2-k_0K-3bT=0$ has the positive root

$$K_{\rm cl}=\frac{k_0+\sqrt{k_0^2+12bT}}2,$$

where $g(K_{\rm cl})=3b(T/K_{\rm cl}-\sigma)<0$. The start therefore lies left of the root. A tangent to a concave function lies above it, so each Newton step also lands left of the root, or on it. The iterates rise monotonically and converge.

For the derivative, put $y=\Omega/2T$, so that $dy/dK=y/2K$. Differentiating $\sigma=\coth y/(2\sqrt{MK})$ gives

$$\sigma'=-\frac{\sigma}{2K}-\frac{1}{8MTK\sinh^2y}.$$

## Static response

The response must let $K$ follow $X$. Differentiating both stationarity conditions,

$$\frac{df}{dX}=K+3bX\sigma'\frac{dK}{dX},\qquad \frac{dK}{dX}=6bX+3b\sigma'\frac{dK}{dX}.$$

The second gives $dK/dX=6bX/(1-3b\sigma')$, hence

$$\boxed{\frac1{\chi_{\rm SCHA}}=K+\frac{18b^2X^2\sigma'}{1-3b\sigma'}}$$

At $X=0$ this is $1/K$. Elsewhere the correction is negative, because $\sigma'<0$: a displacement stiffens the mode, the stiffer mode fluctuates less, and the restoring force grows less than it would at fixed width.

```
stiffness(X,T):
    k0 = a + 3 b X^2;  r = sqrt(k0^2 + 12 b T)
    K = (k0+r)/2 if k0 > 0 else 6 b T/(r-k0)
    repeat K += -(K-k0-3 b sigma)/(1-3 b sigma')
    until the relative step is below tolerance
response(f,T):
    find all X with a X + b X^3 + 3 b X sigma = f
    keep the X of lowest F, with K = stiffness(X,T)
    return 1/(K + 18 b^2 X^2 sigma'/(1-3 b sigma'))
```

The two forms of the starting value are algebraically equal; the choice avoids subtracting nearly equal numbers. At $T=0$ with $k_0\le0$ the classical start vanishes, and one instead halves a positive guess until $g<0$. For $f>0$, any positive $X$ with $aX+bX^3>f$ bounds the positive roots from above, since $\sigma>0$.

## Exact reference

On a uniform grid of spacing $\Delta$, restricting wave numbers to $|k|<\pi/\Delta$ gives the kinetic matrix

$$T_{ij}=\frac{\Delta}{2\pi}\int_{-\pi/\Delta}^{\pi/\Delta}\frac{k^2}{2M}e^{ik(i-j)\Delta}dk=\begin{cases}\pi^2/(6M\Delta^2),&i=j\\(-1)^{i-j}/[M\Delta^2(i-j)^2],&i\ne j.\end{cases}$$

The potential is diagonal. The results below use 201 points from $-0.7$ to $0.7$ Å.

Differentiating the thermal average with respect to $f$ gives $\chi=\int_0^\beta d\tau\,\langle x(\tau)x\rangle-\beta\langle x\rangle^2$, with $x(\tau)=e^{\tau H}xe^{-\tau H}$. Inserting eigenstates with populations $p_n$ and integrating $e^{\tau(E_n-E_m)}$ yields

$$\chi=\sum_{n\ne m}|x_{nm}|^2\frac{p_n-p_m}{E_m-E_n}+\beta\left[\sum_np_nx_{nn}^2-\langle x\rangle^2\right].$$

The first sum is the isolated response, with populations held fixed; the bracket describes their re-equilibration. At $f=0$ parity removes the bracket. For a pair with gap $\delta=E_m-E_n>0$, the stable form of the two equal terms is $2|x_{nm}|^2p_n(1-e^{-\beta\delta})/\delta$, evaluated with `expm1`.

As a test, $\langle x\rangle$ was computed at $f=\pm10^{-4}$ eV/Å for seven temperatures from 10 to 1000 K. Its difference quotient agreed with the sum over states within a relative $10^{-4}$.

One diagonalisation costs $O(n^3)$ for $n$ grid points and serves all temperatures at that field. A SCHA solution at given $X$ costs a few scalar steps: seven at 10 K and four at 300 K in the example below, for a relative tolerance of $10^{-12}$. For $k_0<0$ the count grows slowly as $T\to0$, because the classical start tends to zero; it is 14 at 0.01 K.

## Two exact bounds

At $f=0$ the static response $(A,B)=d\langle A\rangle/d\lambda$ to a term $-\lambda B$ is a positive inner product. In equilibrium under $-fx-\lambda V'$ the mean force vanishes, so $\langle V'\rangle=f+\lambda\langle V''\rangle$. Thus $(V',x)=1$ and $(V',V')=\langle V''\rangle$, and the Cauchy–Schwarz inequality gives the lower bound in

$$\frac1{a+3b\langle x^2\rangle}\le\chi\le\beta\langle x^2\rangle .$$

The upper bound follows from $(p_n-p_m)/(p_n+p_m)=\tanh(\beta\delta/2)\le\beta\delta/2$ in each term of the sum.

The lower bound has the form of the SCHA result with the exact variance inserted. Such a repair need not improve the answer, as the example shows.

## Benchmark across temperature

Take $M=24$ u, $a=-2$ eV/Å² and $b=150$ eV/Å⁴. The wells lie at $\pm0.115$ Å and are 6.7 meV deep. Zero-point motion puts the ground state 0.85 meV above the barrier top, so no level is bound inside the wells. Errors are relative to the exact $\chi$ of this model.

| $T$ (K) | exact $\chi$ (Å²/eV) | SCHA | error |
|---:|---:|---:|---:|
| 10 | 1.544 | 1.012 | −34% |
| 100 | 0.995 | 0.699 | −30% |
| 300 | 0.503 | 0.378 | −25% |
| 1000 | 0.235 | 0.187 | −20% |

At 300 K the SCHA variance is 0.01032 Å², so $K=-2+450(0.01032)=2.64$ eV/Å² and $1/K=0.378$ Å²/eV. The exact variance, 0.01357 Å², would give the lower bound, 0.244 Å²/eV, which is further from 0.503. The SCHA variance is too small, and this partly offsets the error of equating $1/\chi$ with the mean curvature.

**Low temperature.** With only the ground state occupied, all excitation energies are at least the first gap $\delta_1$, so $\chi\le2\langle x^2\rangle/\delta_1$. At 10 K this gives $2(0.00804)/0.01030=1.56$ Å²/eV, and the exact value reaches 99% of it. The SCHA obeys $\chi=2\sigma/\Omega$ in this limit, or $2(0.00664)/0.01312=1.01$ Å²/eV. Its variance is 17% too small and its quantum 27% too large; together these account for the deficit. Classical statistics would give 14.9 Å²/eV at 10 K, but 0.533 at 300 K, 6% above the quantum result.

**High temperature.** When $T$ is large enough for both quantum effects and $a$ to drop out, $K^2=3bT$ and $\chi_{\rm SCHA}=1/\sqrt{3bT}$. The exact classical response is $\beta\langle x^2\rangle$ with weight $e^{-bx^4/4T}$. Substituting $s=bx^4/4T$ gives

$$\langle x^2\rangle=r\sqrt{\frac Tb},\quad r=\frac{2\Gamma(3/4)}{\Gamma(1/4)}=0.676,\qquad \frac{\chi_{\rm SCHA}}{\chi}\to\frac1{\sqrt3\,r}=0.854 .$$

A 15% deficit survives because the true distribution is not Gaussian.

The approach to this limit is slow. To first order in $a$, $K=\sqrt{3bT}+a/2$, so the SCHA response gains the factor $1-a/(2\sqrt{3bT})$. Expanding the exact weight changes $\langle x^2\rangle$ by $-(a/2T)(\langle x^4\rangle-\langle x^2\rangle^2)$. Integration by parts gives $b\langle x^4\rangle=T$, so the exact factor is $1-(a/\sqrt{bT})(1-r^2)/(2r)$. The ratio becomes

$$\frac{\chi_{\rm SCHA}}{\chi}\simeq0.854\left(1+0.113\frac{a}{\sqrt{bT}}\right).$$

At 1000 K, $T=0.0862$ eV and $a/\sqrt{bT}=-0.556$, which gives 0.80, as in the table.

## Failure in a field: the sign of tuning

For small $X$, the expression for $dK/dX$ integrates to $K\simeq K_0+3bX^2/(1-3b\sigma')$. Adding the response correction,

$$\frac1{\chi_{\rm SCHA}}\simeq K_0+3bX^2\,\frac{1+6b\sigma'}{1-3b\sigma'} .$$

If $1+6b\sigma'<0$, a weak field raises the SCHA susceptibility. At $T=0$, $\sigma'=-\sigma/2K$ and $3b\sigma=K-a$, so $1+6b\sigma'=a/K$: the sign is negative for every double well. In the classical limit $\sigma'=-T/K^2$ and $3bT=K^2-aK$, so the factor is $-1+2a/K$, again negative for $a\le0$. It is also negative for a single well once $K>2a$, that is $3bT>2a^2$. With $a=+1$ eV/Å² and the $b$ and $M$ above, a weak field at 300 K raises the SCHA $\chi$ and lowers the exact one.

The exact classical pure quartic mode behaves oppositely. Its $d^2\chi/df^2$ has the sign of $\langle x^4\rangle-3\langle x^2\rangle^2=(1-3r^2)T/b=-0.37\,T/b$.

A field of 1 MV/cm acting on a mode charge of 7 $e$ gives $f=7\times0.01=0.07$ eV/Å. At 300 K the exact $\chi$ falls from 0.503 to 0.479 Å²/eV, while the SCHA value rises from 0.378 to 0.422. The SCHA error shrinks to −12%, but the predicted tuning has the wrong sign. Using $1/K$ gives 0.360, which falls with field but is not the response of the SCHA state. The exact isolated response is 0.398, so a comparison in a field must state whether populations relax.

At 10 K the same field is strong: the exact and SCHA values are 0.661 and 0.636 Å²/eV, and $1/K=0.330$ is about half of either. This closeness does not extend to weaker fields: the SCHA value first rises to a spurious maximum of 1.86 near 0.56 MV/cm (1.76 against the exact 1.15 at 0.5 MV/cm) while the exact one falls steadily. At 300 K the SCHA likewise overshoots at higher field, 0.60 against 0.415 at 2 MV/cm.

## Failure in deep wells: false order

The exact finite mode has $\langle x\rangle=0$ at $f=0$ by parity. The SCHA may nevertheless have a solution with $X\ne0$. Then $a+bX^2+3b\sigma=0$; subtracting this from the stiffness equation gives $K=2bX^2$, and therefore

$$K+6b\sigma(K)=-2a .$$

At $T=0$ define $c=3b/(2\sqrt M)$, so the left side is $K+2cK^{-1/2}$. Its minimum, at $K=c^{2/3}$, equals $3c^{2/3}$. A broken solution requires

$$-a\ge\tfrac32\left(\frac{3b}{2\sqrt M}\right)^{2/3}.$$

With $\hbar^2/M=1.742\times10^{-4}$ eV Å², $c=225\sqrt{1.742\times10^{-4}}=2.97$ in eV and Å units, and the threshold is $a=-3.10$ eV/Å². At 5 K the broken solution has the lower free energy only below $a=-3.36$ eV/Å².

For $a=-4$ eV/Å² at fixed $b$ and $M$, the two SCHA free energies cross at 107 K, a false first-order transition. At 20 K the exact $\chi$ is 8.44 Å²/eV; the symmetric branch gives 2.20 and the broken branch, preferred by its free energy, 0.27. The broken branch confines the state to one well and misses the large response from shifting weight between the wells. The lowest doublet, split by 3 meV, supplies 8.32 of the 8.44 Å²/eV; classical statistics would give 15.2. Two quantum effects make up the difference. The squared matrix element $|x_{01}|^2=0.0177$ Å² is only 0.68 of the classical $\langle x^2\rangle$, which alone would give $\beta|x_{01}|^2=10.3$. The tunnel splitting then lowers this by the factor $\tanh(\beta\delta/2)/(\beta\delta/2)=0.81$. For an isolated mode an implementation should report both branches and flag a broken one. In a lattice of coupled cells order can be physical, but the SCHA artefact persists, at least in mean field. Add a mean-field force $J\langle x\rangle$ to the $a=-4$ eV/Å² mode. For $J=0.05$ eV/Å² the exact mean-field model never orders, since that needs $J>1/\chi(T\to0)\approx0.084$ eV/Å², yet the SCHA orders near 116 K; for $J=0.5$ eV/Å² it orders near 196 K instead of 113 K. At 300 K no broken solution remains, yet the SCHA error is still −39% for the uncoupled mode and −52% for $J=0.5$ eV/Å².

## Size effects and the real material

**Locked cells.** If $N$ cells move rigidly together, their Hamiltonian is $P^2/(2NM)+NV-Nfx$. One therefore replaces $(M,a,b)$ by $N(M,a,b)$ and multiplies the response to the total force by $N$. At 300 K and $N=8$ the exact $\chi$ per cell is 3.46 Å²/eV, 6.9 times the one-cell value. The SCHA gives 1.75, an error of −50%; its symmetric solution still has the lowest free energy, but only by 0.4 meV for the whole cluster, and at $N=9$ the broken one is lower.

**Interface layer.** Let a film of thickness $d$ and background permittivity $\epsilon_\infty$ lie in series with a layer of thickness $l$ and permittivity $\epsilon_i$. The polarisation is $P=Zex/v$ for mode charge $Ze$ and cell volume $v$. At short circuit, with $\epsilon_0$ the vacuum permittivity, $E_fd+E_il=0$ and $\epsilon_iE_i-\epsilon_\infty E_f=P/\epsilon_0$. Eliminating $E_i$ gives a force $ZeE_f=-kx$, with

$$k=\frac{Z^2e^2}{\epsilon_0v}\frac{l}{\epsilon_id+\epsilon_\infty l},\qquad \chi_{\rm eff}=\frac{\chi}{1+k\chi}.$$

In mean field the average displacement produces this force, so $\langle x\rangle=\chi(f-k\langle x\rangle)$, which gives the second formula. Here $f$ comes from the film field that would exist with the mode frozen. For $Z=7$ and $v=64$ Å³ the prefactor is 138.5 eV/Å². With $d=10$ nm, $l=0.5$ nm, $\epsilon_i=4$ and $\epsilon_\infty=5$, $k=138.5(0.5)/42.5=1.63$ eV/Å². At 300 K, $\chi$ of the uncoupled cell drops from 0.503 to 0.277 Å²/eV, or by 45%; a softer mode loses much more, since $\chi_{\rm eff}<1/k$.

**BaTiO₃.** The parameters are rough values in the regime of its polar mode, whose calculated well depth runs from a few to a few tens of meV per cell and depends strongly on cell volume. Such a depth refers to a uniform displacement of all cells and does not fix the on-site $a$ of one cell: with the coupling $J$ introduced below, the uniform stiffness is $a-J$ and the uniform well is 32 meV deep instead of 6.7 meV. The one-cell model gives a mode permittivity $138.5\times0.503=70$ at 300 K (SCHA: 52). This cannot be compared directly with bulk BaTiO₃, which is ferroelectric at 300 K, with a permittivity of order 100–200 along the polar axis and of thousands across it or near the Curie point. The one-cell model cannot order, because it leaves out the coupling between cells. A mean-field force $J\langle x\rangle$ turns $\chi$ into $\chi/(1-J\chi)$; with $J=2.366$ eV/Å², fitted to a transition at 393 K, the mode permittivity is about 1300 at 420 K and about 140 in the ordered state at 300 K. This is still not the crystal: the model's Curie constant is about $3.6\times10^4$ K, roughly a quarter of the measured one, and its transition is continuous, whereas that of BaTiO₃ is first order. The SCHA with the same $J$ gives a first-order jump of about 0.12 Å near 336 K, which is an error of the approximation for this model and not an agreement with the crystal. Rigid locking of eight cells is a cruder illustration of the same sensitivity, not a model of the crystal: it raises the one-cell number about sevenfold. Replacing $x$ by three components with the isotropic potential $ar^2/2+br^4/4$ acts the other way: at zero field the term $3b\sigma$ in the stiffness becomes $5b\sigma$, which lowers the SCHA $\chi$ by 28% at 300 K; the exact $\chi$ falls by 38%, to 0.314 Å²/eV. The field of 1 MV/cm puts 1 V across the 10 nm film; it is a high field, at which leakage and breakdown can matter in a real stack. With the interface layer above, continuity of the displacement would require about 18 MV/cm in that layer and about 1.9 V on the stack, at or beyond the breakdown field of ordinary dielectrics, so the layer result applies to small signals only. With the coupling $J$ and a uniform polarisation, the same layer replaces $J$ by $J-k$. At 420 K the film's own response to the field inside it stays near 1300, but the mode permittivity referred to the frozen-mode field falls to 80, and the permittivity of the whole stack is about the same. The transition to uniform order moves from 393 K to about 49 K. That is not the first instability, because domains feel a much smaller depolarising stiffness: with $J$ shared equally among nearest neighbours, a stripe pattern of period near 3 nm orders at about 180 K in the same stack, and higher if the in-plane permittivity is large. Strain, sextic terms and damping are also omitted, so these numbers benchmark the algorithm and do not predict a device capacitance.

## Computed results

```
mass 24 u, hbar^2/M = 1.7417e-04 eV A^2
main: a -2.0 eV/A^2, b 150 eV/A^4, well depth 0.00667 eV, minimum 0.1155 A
deep: a -4.0 eV/A^2, b 150 eV/A^4, well depth 0.02667 eV, minimum 0.1633 A
T: chi exact, chi SCHA (A^2/eV), error; Newton steps
10 K: 1.5443, 1.0124, -34.4 %; 7
50 K: 1.3527, 0.9185, -32.1 %; 6
100 K: 0.9947, 0.6992, -29.7 %; 5
200 K: 0.6541, 0.4791, -26.8 %; 5
300 K: 0.5034, 0.3779, -24.9 %; 4
500 K: 0.3623, 0.2797, -22.8 %; 4
1000 K: 0.2353, 0.1873, -20.4 %; 4
T: <x^2> exact, SCHA (A^2); lower bound, classical chi (A^2/eV)
10 K: 0.00804, 0.00664; 0.6188, 14.9004
50 K: 0.00872, 0.00686; 0.5192, 2.5890
100 K: 0.01014, 0.00762; 0.3904, 1.3080
200 K: 0.01209, 0.00908; 0.2906, 0.7255
300 K: 0.01357, 0.01032; 0.2436, 0.5329
500 K: 0.01594, 0.01239; 0.1932, 0.3719
1000 K: 0.02044, 0.01631; 0.1389, 0.2375
10 K: exact gap 0.01030 eV, SCHA quantum 0.01312 eV
high-T limit of chi SCHA/exact: 0.8541
field 1 MV/cm, charge 7 e: force 0.070 eV/A
10 K in field: <x> exact 0.0797, SCHA 0.0860 A
  chi exact 0.6610, SCHA 0.6364, bare 1/K 0.3298, isolated 0.6610 A^2/eV
300 K in field: <x> exact 0.0346, SCHA 0.0274 A
  chi exact 0.4785, SCHA 0.4220, bare 1/K 0.3601, isolated 0.3978 A^2/eV
broken solution at T=0 for a below -3.099 eV/A^2
broken solution lowest at 5 K for a below -3.362 eV/A^2
deep case: false SCHA transition at 106.9 K
deep 20 K: chi exact 8.4390, symmetric 2.1996, broken 0.2667 A^2/eV
deep 300 K: chi exact 0.8098, symmetric 0.4957, broken none A^2/eV
locked cells at 300 K: chi per cell (A^2/eV)
N=1: exact 0.5034, SCHA 0.3779 (symmetric)
N=2: exact 0.8794, SCHA 0.6060 (symmetric)
N=4: exact 1.6666, SCHA 1.0074 (symmetric)
N=8: exact 3.4611, SCHA 1.7473 (symmetric)
300 K SCHA chi: one component 0.3779, three 0.2716 A^2/eV
cell volume 64 A^3, film 10 nm, layer 0.5 nm
permittivity: layer 4, film background 5
depolarising stiffness 1.6299 eV/A^2
300 K exact chi with layer 0.2765 A^2/eV
300 K mode permittivity: exact 69.7, SCHA 52.4
voltage over film at 1 MV/cm: 1.00 V
```
